\section*{Constant dopant concentrations at the interface between two diffusing layers}

\section{What is being claimed}

\textbf{Q.} Two thick semiconductor layers touch, and a dopant diffuses from one into the other. You say that the concentrations at the interface stay constant. The dopant is moving all the time. How can the place where it moves fastest be the place where nothing changes?

\textbf{A.} A constant concentration at a point needs no absence of flow, only that supply and removal balance there. Whether they do must follow from the equations, and it depends on conditions that I should state first.

Layer 1 fills $x<0$ and layer 2 fills $x>0$. Their diffusivities $D_1$ and $D_2$ are constants, and the flux towards positive $x$ is $J=-D_j\,\partial C_j/\partial x$. Conservation of dopant then gives
\begin{equation}
\frac{\partial C_j}{\partial t}=D_j\frac{\partial^2 C_j}{\partial x^2},\qquad j=1,2 .
\label{fick}
\end{equation}
At $t=0$ each layer is uniformly doped, with $C_1=C_{10}$ and $C_2=C_{20}$, and far from the interface these values persist. The interface stays at $x=0$ and stores no dopant, so what leaves one layer enters the other:
\begin{equation}
D_1\frac{\partial C_1}{\partial x}=D_2\frac{\partial C_2}{\partial x}\qquad (x=0).
\label{flux}
\end{equation}
Finally, dopant crosses the interface so easily that the two sides are in local equilibrium, with a fixed segregation ratio $m$:
\begin{equation}
C_1(0,t)=m\,C_2(0,t),\qquad t>0 .
\label{seg}
\end{equation}

\textbf{Q.} Equation \eqref{seg} fixes a ratio. Both concentrations could still drift together.

\textbf{A.} Yes. The ratio alone does not give constancy, so I shall leave the time dependence free and solve for it.

\section{Solving without assuming constancy}

\textbf{Q.} Then you may not start from a trial profile with a constant value at $x=0$.

\textbf{A.} I use the Laplace transform $\tilde C(x,s)=\int_0^\infty e^{-st}C(x,t)\,dt$. Integration by parts turns $\partial C/\partial t$ into $s\tilde C$ minus the starting value, so \eqref{fick} becomes
\begin{equation}
s\tilde C_j-C_{j0}=D_j\frac{d^2\tilde C_j}{dx^2}.
\end{equation}
A particular solution is $C_{j0}/s$. The homogeneous solutions are $\exp(\pm x\sqrt{s/D_j})$, and in each layer one of them grows without limit far from the interface and is dropped. What remains is
\begin{align}
\tilde C_1&=\frac{C_{10}}{s}+a(s)\,e^{x\sqrt{s/D_1}}, & x&<0,\label{t1}\\
\tilde C_2&=\frac{C_{20}}{s}+b(s)\,e^{-x\sqrt{s/D_2}}, & x&>0.\label{t2}
\end{align}
The functions $a(s)$ and $b(s)$ carry the unknown history of the interface. The transformed flux at $x=0$, calculated from each side, is
\begin{equation}
\tilde J=-\sqrt{D_1s}\;a=\sqrt{D_2s}\;b .
\label{jt}
\end{equation}
The signs differ because the exponentials decay in opposite directions. The factor $\sqrt s$ cancels, which leaves $a=-\sqrt{D_2/D_1}\,b$. Segregation requires
\begin{equation}
\frac{C_{10}}{s}+a=m\left(\frac{C_{20}}{s}+b\right).
\end{equation}
Define
\begin{equation}
\Delta=C_{10}-mC_{20},\qquad S=\sqrt{D_2}+m\sqrt{D_1}.
\end{equation}
Substituting for $a$ and collecting the terms in $b$ gives
\begin{equation}
b\left(m+\sqrt{\frac{D_2}{D_1}}\right)=\frac{\Delta}{s}
\quad\Rightarrow\quad
b=\frac{\sqrt{D_1}\,\Delta}{S}\,\frac1s,\qquad
a=-\frac{\sqrt{D_2}\,\Delta}{S}\,\frac1s .
\label{ab}
\end{equation}

\textbf{Q.} Where is the constancy?

\textbf{A.} In the factor $1/s$, which is the transform of a constant. At $x=0$ both terms of each concentration are proportional to $1/s$, so for $t>0$
\begin{equation}
C_{1i}=C_{10}-\frac{\sqrt{D_2}\,\Delta}{S},\qquad
C_{2i}=C_{20}+\frac{\sqrt{D_1}\,\Delta}{S}.
\label{dep}
\end{equation}
Put the second over the denominator $S$. The terms $\pm m\sqrt{D_1}\,C_{20}$ cancel, and
\begin{equation}
C_{2i}=\frac{\sqrt{D_1}\,C_{10}+\sqrt{D_2}\,C_{20}}{\sqrt{D_2}+m\sqrt{D_1}},\qquad C_{1i}=m\,C_{2i}.
\label{main}
\end{equation}

The reason is the cancellation of $\sqrt s$ in \eqref{jt}. Each half-space answers a change of its surface concentration with a flux that has the same dependence on time; only the strengths, $\sqrt{D_1}$ and $\sqrt{D_2}$, differ. One constant pair of values therefore balances the fluxes at every moment.

\section{Profiles and flux}

\textbf{Q.} What happens away from the interface?

\textbf{A.} Consider $f=\operatorname{erfc}\eta$ with $\eta=|x|/(2\sqrt{Dt})$. Since $f'(\eta)=-(2/\sqrt\pi)e^{-\eta^2}$ and $\partial\eta/\partial t=-\eta/2t$,
\begin{equation}
\frac{\partial f}{\partial t}=\frac{\eta e^{-\eta^2}}{\sqrt\pi\,t},\qquad
D\frac{\partial^2 f}{\partial x^2}=\frac{D}{4Dt}\,\frac{4\eta e^{-\eta^2}}{\sqrt\pi}
=\frac{\eta e^{-\eta^2}}{\sqrt\pi\,t}.
\end{equation}
So $f$ obeys the diffusion equation. It starts from zero, vanishes far away and equals 1 at $x=0$. Its transform must then be the decaying exponential with surface value $1/s$:
\begin{equation}
\operatorname{erfc}\frac{k}{2\sqrt t}\;\longleftrightarrow\;\frac{e^{-k\sqrt s}}{s},\qquad k=\frac{|x|}{\sqrt D}.
\label{pair}
\end{equation}
Equations \eqref{t1}, \eqref{t2} and \eqref{ab} therefore invert to
\begin{align}
C_1&=C_{10}-(C_{10}-C_{1i})\operatorname{erfc}\frac{|x|}{2\sqrt{D_1t}},\\
C_2&=C_{20}+(C_{2i}-C_{20})\operatorname{erfc}\frac{x}{2\sqrt{D_2t}} .
\end{align}
The profiles widen as $\sqrt t$ while their end values at the interface stay put. The slope on side 1 is $-(C_{10}-C_{1i})/\sqrt{\pi D_1t}$, so the flux and the dose transferred per unit area are
\begin{equation}
J(0,t)=(C_{10}-C_{1i})\sqrt{\frac{D_1}{\pi t}},\qquad
Q=\int_0^tJ\,dt'=2(C_{10}-C_{1i})\sqrt{\frac{D_1t}{\pi}} .
\label{dose}
\end{equation}

\textbf{Q.} That flux is infinite at $t=0$.

\textbf{A.} It is, though the dose is finite. The infinity comes from demanding equilibrium at once between layers that did not start in equilibrium. A finite transfer rate removes it, as shown below.

\section{Direction and limits}

\textbf{Q.} Suppose both layers start with the same concentration. Surely nothing flows.

\textbf{A.} By \eqref{dep} the sign of $\Delta=C_{10}-mC_{20}$ decides. For equal concentrations $C$ it is $(1-m)C$, which is negative if $m>1$, and dopant moves into layer 1. Inside each layer it still moves down its own gradient. Across the interface, equal concentrations do not mean equal chemical potentials.

With the numbers used below, $m=1.5$, $D_1=4\times10^{-16}$ and $D_2=10^{-15}\ \mathrm{cm^2/s}$, equal starts of $2.0\times10^{17}\ \mathrm{cm^{-3}}$ give contact values of $2.51\times10^{17}$ and $1.68\times10^{17}\ \mathrm{cm^{-3}}$. A direct numerical solution of the conservation law gives layer 1 a gain of $9.8\times10^{10}\ \mathrm{cm^{-2}}$ in two hours. Layer 1 becomes richer than layer 2, although they began equal.

\textbf{Q.} Does \eqref{main} behave sensibly at its extremes?

\textbf{A.} Write it as a weighted mean:
\begin{equation}
C_{1i}=\frac{m\sqrt{D_1}\;C_{10}+\sqrt{D_2}\;(mC_{20})}{m\sqrt{D_1}+\sqrt{D_2}} .
\end{equation}
So $C_{1i}$ lies between its starting value and the value in equilibrium with undisturbed layer 2.
\begin{itemize}
\item If $D_2/D_1\to\infty$ at fixed $m$ and fixed starting concentrations, then $C_{2i}\to C_{20}$ and $C_{1i}\to mC_{20}$. Layer 2 acts as a reservoir.
\item If $D_2/D_1\to0$ with the same quantities fixed, then $C_{1i}\to C_{10}$ and $C_{2i}\to C_{10}/m$. Layer 1 is now the reservoir.
\item If $m=1$ and $D_1=D_2$, both values equal $(C_{10}+C_{20})/2$.
\item If $\Delta=0$, the layers start in equilibrium and nothing moves.
\end{itemize}
Multiplying both diffusivities by one factor leaves \eqref{main} unchanged. The contact values depend on $D_2/D_1$, while the common scale sets how fast the profiles spread.

\section{Breaking the constancy}

\textbf{Q.} Now give me a case in which it fails. Start with the interface, which cannot pass dopant infinitely fast.

\textbf{A.} Replace \eqref{seg} by $J=h(C_1-mC_2)$ at $x=0$, with a transfer coefficient $h$. From \eqref{jt}, $a=-\tilde J/\sqrt{D_1s}$ and $b=\tilde J/\sqrt{D_2s}$, so
\begin{equation}
\tilde J=h\left[\frac{\Delta}{s}-\frac{\tilde J}{\sqrt s}\left(\frac1{\sqrt{D_1}}+\frac m{\sqrt{D_2}}\right)\right].
\end{equation}
With $\beta=h(1/\sqrt{D_1}+m/\sqrt{D_2})=hS/\sqrt{D_1D_2}$ this gives
\begin{equation}
\tilde J=\frac{h\Delta}{\sqrt s(\sqrt s+\beta)},\qquad
a=-\frac{\sqrt{D_2}\,\Delta}{S}\,\frac{\beta}{s(\sqrt s+\beta)} .
\end{equation}
To invert, let $E(t)=e^{\beta^2t}\operatorname{erfc}(\beta\sqrt t)$. Differentiation gives $E'=\beta^2E-\beta/\sqrt{\pi t}$, with $E(0)=1$. The transform of $1/\sqrt{\pi t}$ is $1/\sqrt s$, by the substitution $t=y^2$ and a Gaussian integral. Hence
\begin{equation}
(s-\beta^2)\tilde E=1-\frac{\beta}{\sqrt s}
\;\Rightarrow\;\tilde E=\frac1{\sqrt s(\sqrt s+\beta)},\qquad
\frac1s-\tilde E=\frac{\beta}{s(\sqrt s+\beta)} .
\end{equation}
Thus $J=h\Delta\,E(t)$, which starts at the finite value $h\Delta$, and both departures in \eqref{dep} are multiplied by $1-E(t)$. The contact values now drift towards \eqref{main}. For $\beta\sqrt t\gg1$ the missing fraction is $E\simeq1/(\beta\sqrt{\pi t})$, a slow decay.

\textbf{Q.} And if the doping was not uniform to begin with?

\textbf{A.} Let layer 1 start as $C_{10}+gx$. The particular solution becomes $(C_{10}+gx)/s$ and adds $-D_1g/s$ to the flux from side 1. Segregation still gives $a=mb-\Delta/s$. Flux continuity, divided by $\sqrt s$, reads
\begin{equation}
\sqrt{D_2}\,b=-\sqrt{D_1}\left(mb-\frac{\Delta}{s}\right)-\frac{D_1g}{s^{3/2}}
\;\Rightarrow\;
b=\frac{\sqrt{D_1}\Delta}{S\,s}-\frac{D_1g}{S\,s^{3/2}} .
\end{equation}
Since $2\sqrt{t/\pi}$ is the time integral of $1/\sqrt{\pi t}$, its transform is $s^{-3/2}$. The contact value on side 2 therefore shifts by
\begin{equation}
\delta C_{2i}=-\frac{2D_1g}{S}\sqrt{\frac t\pi},
\label{slope}
\end{equation}
and that on side 1 by $m$ times as much. A layer richer at depth has $g<0$ and raises both. The $\sqrt t$ law holds only while the starting profile is linear over a depth of a few $\sqrt{D_1t}$; a slope that levels off at smaller depth gives a smaller shift.

\textbf{Q.} Real layers also end somewhere.

\textbf{A.} Let layer 1 have thickness $L$ and a sealed outer face. The decaying exponential is replaced by $\cosh[(x+L)\sqrt{s/D_1}]$, whose slope vanishes at $x=-L$. If $a$ still denotes the surface departure, the flux from side 1 is $-\sqrt{D_1s}\,a\,T$ with $T=\tanh(L\sqrt{s/D_1})$. Repeating the steps to \eqref{ab} gives
\begin{equation}
b=\frac{\sqrt{D_1}\,\Delta}{s}\,\frac{1}{\sqrt{D_2}/T+m\sqrt{D_1}} .
\end{equation}
To first order in $\varepsilon=e^{-2L\sqrt{s/D_1}}$, $1/T\simeq1+2\varepsilon$, so $b$ is its former value times $1-2\sqrt{D_2}\,\varepsilon/S$. By \eqref{pair}, $\varepsilon/s$ inverts to $\operatorname{erfc}(L/\sqrt{D_1t})$. The rise $C_{2i}-C_{20}$ is reduced by the fraction
\begin{equation}
\frac{2\sqrt{D_2}}{S}\operatorname{erfc}\frac{L}{\sqrt{D_1t}} .
\label{finite}
\end{equation}
The interface learns of the outer face through diffusion there and back, a path of $2L$. This first-order result is meant for $L\gtrsim\sqrt{D_1t}$. At long times it tends to $2\sqrt{D_2}/S$, whereas the true fraction tends to 1. The next term is proportional to $(\sqrt{D_2}-m\sqrt{D_1})/S$, which is only 0.03 in the example below. For $D_2/D_1=100$ and $m=1.5$ the formula gives 52\,\% instead of 48\,\% at $L=0.73\sqrt{D_1t}$, and 120\,\% instead of 81\,\% at $L=0.28\sqrt{D_1t}$.

\section{A two-hour anneal}

\textbf{Q.} Put numbers in.

\textbf{A.} I take round values in the regime of boron crossing from $\mathrm{Si_{0.9}Ge_{0.1}}$ (layer 1) into silicon (layer 2) near $900\,^\circ\mathrm C$. They are rough typical values: the $D_1$, $D_2$ and $m$ given above, $C_{10}=5\times10^{17}$ and $C_{20}=5\times10^{16}\ \mathrm{cm^{-3}}$, and $t=7200$ s. In units of $\mathrm{cm\,s^{-1/2}}$, $\sqrt{D_1}=2.00\times10^{-8}$, $\sqrt{D_2}=3.16\times10^{-8}$ and $S=6.16\times10^{-8}$. Then
\begin{align}
C_{2i}&=\frac{(2.00\times10^{-8})(5\times10^{17})+(3.16\times10^{-8})(5\times10^{16})}{6.16\times10^{-8}}
=1.88\times10^{17}\ \mathrm{cm^{-3}},\\
C_{1i}&=1.5\,C_{2i}=2.82\times10^{17}\ \mathrm{cm^{-3}} .
\end{align}
In SI units these are $1.88\times10^{23}$ and $2.82\times10^{23}\ \mathrm{m^{-3}}$.

The lengths $\sqrt{D_1t}$ and $\sqrt{D_2t}$ are 17 and 27 nm. At the end the concentration is $4.1\times10^{17}\ \mathrm{cm^{-3}}$ at 20 nm inside the alloy and $1.3\times10^{17}\ \mathrm{cm^{-3}}$ at 20 nm inside the silicon. Equation \eqref{dose} gives
\begin{equation}
Q=\frac{2(2.181\times10^{17}\ \mathrm{cm^{-3}})(1.697\times10^{-6}\ \mathrm{cm})}{\sqrt\pi}=4.18\times10^{11}\ \mathrm{cm^{-2}} .
\end{equation}

\textbf{Q.} Has the constancy been tested, or just the algebra repeated?

\textbf{A.} Equations \eqref{fick}--\eqref{seg} were also solved on 0.5 nm cells, with no constant contact value imposed. At 1800, 3600 and 7200 s this gave $2.8190\times10^{17}$ and $1.8794\times10^{17}\ \mathrm{cm^{-3}}$ each time, the values of \eqref{main} to the digits shown.

The failures were tested the same way, one at a time:
\begin{itemize}
\item With $h=0.002$ nm/s, $C_1$ at the interface fell from $3.87\times10^{17}$ at 1800 s to $3.47\times10^{17}\ \mathrm{cm^{-3}}$ at 7200 s, in agreement with the factor $1-E$ within the 0.1\,\% tolerance.
\item With $g=-5\times10^{15}\ \mathrm{cm^{-3}/nm}$, $C_{2i}$ shifted by $1.55\times10^{16}$ at 1800 s and $3.11\times10^{16}\ \mathrm{cm^{-3}}$ at 7200 s. Four times the time gives twice the shift, as \eqref{slope} says.
\item With a 25 nm alloy layer, the rise on side 2 was 3.82\,\% smaller at 7200 s, and \eqref{finite} also gives 3.82\,\%.
\end{itemize}

\section{How far to trust the numbers}

\textbf{Q.} Boron in silicon is a charged acceptor. Its diffusivity depends on the holes it creates.

\textbf{A.} For hole-assisted diffusion of a singly charged acceptor the diffusivity is $D\,p/n_i$, where $p$ is the hole density and $n_i$ the intrinsic density. The field that keeps the holes in equilibrium also pulls on the ions and adds a term $C\,d\ln p/dx$ to the gradient:
\begin{equation}
J=-D\frac p{n_i}\left(\frac{dC}{dx}+C\frac{d\ln p}{dx}\right)=-D\frac{d}{dx}\left(\frac{Cp}{n_i}\right),\quad
p=\frac C2+\sqrt{\frac{C^2}4+n_i^2} .
\end{equation}
The second relation is local neutrality. The interface condition becomes $C_1p_1=mC_2p_2$ if both layers have the same $n_i$, which I assume.

\textbf{Q.} That is nonlinear. Your transform is useless, so the constancy is lost.

\textbf{A.} The transform is lost, but there is another argument. Replace $x$ by $\lambda x$ and $t$ by $\lambda^2t$. The equations, the interface conditions and the uniform starting state are all unchanged. If the solution is unique, then $C(\lambda x,\lambda^2t)=C(x,t)$, and at the interface the value cannot depend on $t$. A transfer coefficient, a starting slope or a thickness brings in a length and breaks this symmetry, so the argument no longer guarantees constancy. Special cases survive: in the linear problem, starting slopes in both layers with $D_1g_1=D_2g_2$ carry matching fluxes and leave \eqref{main} unchanged.

With a rough $n_i=4\times10^{18}\ \mathrm{cm^{-3}}$, the numerical solution gives $C_{1i}=2.83\times10^{17}$ and $C_{2i}=1.91\times10^{17}\ \mathrm{cm^{-3}}$ at all three times. They are constant, and higher than before by 0.4\,\% and 1.6\,\%. Their ratio is slightly below $m$ because $p_1>p_2$. These shifts take the whole diffusivity as proportional to $p/n_i$; if half of the intrinsic value is independent of $p$, they are 0.2\,\% and 1.3\,\%. The size of the shift depends on the assumption of equal $n_i$. With unequal values the condition becomes $C_1p_1/n_{i1}=mC_2p_2/n_{i2}$. An alloy gap about 0.08 eV narrower makes its $n_i$ about 1.5 times larger if the densities of states are equal, and both shifts are then near 0.5\,\%. Strain splits the bands and lowers this factor; at 1.3 the shifts are 0.5\,\% and 0.8\,\%.

\textbf{Q.} What is the worst assumption for a real SiGe/Si structure?

\textbf{A.} For the concentrations within a few nanometres of $x=0$, the sharp interface. Two widths matter. Germanium itself diffuses: a rough diffusivity of $10^{-17}\ \mathrm{cm^2/s}$ gives a length of 2.7 nm in this anneal. The electrostatic potential adjusts over the screening length $\sqrt{\epsilon kT/(2e^2n_i)}$, which follows from Poisson's equation linearised for electrons and holes at density $n_i$. With relative permittivity 12 and $T=1173$ K it is 2.9 nm. The boron gradient on the alloy side is $7.3\times10^{15}\ \mathrm{cm^{-3}/nm}$, so the profile changes by about 7\,\% of $C_{1i}$ over either width. That share compares the width with the diffusion length; it is not the error of \eqref{main}. Inside the graded zone the step is smeared out and there is one concentration at $x=0$, between the two contact values. The contact values should be read as those to which the outer profiles extrapolate. The germanium width grows as $\sqrt t$, so it keeps the scaling symmetry and these values stay constant. With $\ln m$ and $\ln D$ taken linear in the local germanium fraction, they rise by only 0.5\,\% and 0.3\,\%, while the concentration at $x=0$ is about $2.3\times10^{17}\ \mathrm{cm^{-3}}$.

Two further effects are small here. If $h$ is about $D_1$ divided by a jump distance of 0.25 nm, with no extra barrier, it is 0.16 nm/s, and the missing fraction $E$ is 0.4\,\% after two hours. This $h$ is a guess: a length of 2 nm in its place gives 0.02 nm/s and $E=3.4\,\%$. For an 80 nm alloy layer with a sealed surface, \eqref{finite} reaches 1\,\% after $4.8\times10^4$ s, about 13 hours. A layer this thick exceeds the equilibrium critical thickness for 10\,\% germanium, a few tens of nanometres, so it may relax during a long anneal; a change of strain alters $D_1$ and $m$ and is not in the model.

The inputs matter as well. At fixed diffusivities and starting concentrations, \eqref{main} gives $d\ln C_{2i}/d\ln m=-m\sqrt{D_1}/S=-0.49$, so a 10\,\% larger $m$ lowers $C_{2i}$ by about 5\,\% and raises $C_{1i}$ by about 5\,\%. With rough inputs even the second digit of $2.8\times10^{17}$ and $1.9\times10^{17}\ \mathrm{cm^{-3}}$ is uncertain: $m=1.3$ gives $2.6\times10^{17}$ and $2.0\times10^{17}$, and $D_1=6\times10^{-16}\ \mathrm{cm^2/s}$ gives $3.0\times10^{17}$ and $2.0\times10^{17}\ \mathrm{cm^{-3}}$.

\textbf{Q.} Would you use it for a short anneal of an implanted layer?

\textbf{A.} Not without changes. Two hours is long beside the rapid anneals of seconds used for shallow junctions. The boron gradient grows as $t^{-1/2}$ towards short times, so the fixed screening length matters more: its share of about 7\,\% is twice as large at 1800 s. With $h=0.16$ nm/s the missing fraction $E$ is still 11\,\% at 10 s. An implanted profile is not uniform, and implantation damage makes the diffusivities vary in time and place. If both varied by one common factor $\phi(t)$, the new time $\int\phi\,dt$ would restore \eqref{fick} and the same contact values. If their ratio varies, or $m$ changes during a temperature ramp, that rescue fails, and I have not estimated the error.

\section*{Computed values}
\begin{verbatim}
D1 = 4.0e-16 cm2/s, D2 = 1.0e-15 cm2/s
segregation ratio m = 1.50
C10 = 5.00e+17 cm^-3, C20 = 5.00e+16 cm^-3
anneal time = 7200 s, temperature = 1173 K
sqrt(D1) = 2.0000e-08 cm/s^0.5
sqrt(D2) = 3.1623e-08 cm/s^0.5
S = sqrt(D2)+m sqrt(D1) = 6.1623e-08 cm/s^0.5
Delta = C10 - m C20 = 4.250e+17 cm^-3
contact value C1i = 2.8190e+17 cm^-3 = 2.8190e+23 m^-3
contact value C2i = 1.8794e+17 cm^-3 = 1.8794e+23 m^-3
numerical, t=1800 s: C1i=2.8190e+17, C2i=1.8794e+17 cm^-3
numerical, t=3600 s: C1i=2.8190e+17, C2i=1.8794e+17 cm^-3
numerical, t=7200 s: C1i=2.8190e+17, C2i=1.8794e+17 cm^-3
sqrt(D1 t) = 16.97 nm
sqrt(D2 t) = 26.83 nm
C at x=-40 nm, end: 4.792e+17 cm^-3
C at x=-20 nm, end: 4.117e+17 cm^-3
C at x=20 nm, end: 1.325e+17 cm^-3
C at x=40 nm, end: 9.026e+16 cm^-3
largest profile error / C10 = 9.1e-06
transferred dose: formula 4.1764e+11 cm^-2
transferred dose: numerical 4.1762e+11 cm^-2
equal start 2.0e+17: C1i=2.513e+17, C2i=1.675e+17 cm^-3
equal start: dose gained by layer 1 = 9.826e+10 cm^-2
slow transfer test: h = 0.002 nm/s
slow h, t=1800 s: C1=3.866e+17, C2=1.217e+17 cm^-3
slow h, t=3600 s: C1=3.660e+17, C2=1.348e+17 cm^-3
slow h, t=7200 s: C1=3.469e+17, C2=1.468e+17 cm^-3
slope test: g = -5.0e+15 cm^-3/nm
C2i shift, t=1800 s: num 1.554e+16, formula 1.554e+16 cm^-3
C2i shift, t=3600 s: num 2.197e+16, formula 2.197e+16 cm^-3
C2i shift, t=7200 s: num 3.108e+16, formula 3.107e+16 cm^-3
thin layer 25 nm: drop of C2i-C20, end of anneal:
  numerical 3.821 %, formula 3.820 %
intrinsic density ni (rough) = 4.0e+18 cm^-3
p/ni in layer 1 at start = 1.0645
extrinsic, t=1800 s: C1i=2.8315e+17, C2i=1.9095e+17 cm^-3
extrinsic, t=3600 s: C1i=2.8315e+17, C2i=1.9095e+17 cm^-3
extrinsic, t=7200 s: C1i=2.8315e+17, C2i=1.9095e+17 cm^-3
extrinsic change: C1i 0.44 %, C2i 1.60 %
jump distance = 0.25 nm, h estimate = 0.160 nm/s
transfer relaxation time = 0.41 s
remaining transfer lag at end = 0.43 %
alloy thickness = 80 nm
time to 1 % drop of C2i-C20 = 4.790e+04 s
dopant gradient, layer 1 side = 7.251e+15 cm^-3/nm
Ge diffusivity (rough) = 1.0e-17 cm2/s
Ge length = 2.68 nm, C1i uncertainty 6.9 %
relative permittivity (rough) = 12
screening length = 2.89 nm, C1i uncertainty 7.4 %
\end{verbatim}
